# Oxide breakdown in two-cell columns as a birthday problem

**Question**

I am trying to understand the percolation picture of gate-oxide breakdown in its simplest form. The oxide is two cells thick, so it consists of $N$ columns with two cells each. Stress creates defects one at a time, at random, and the oxide breaks down when some column has both cells defective.

This looks like the birthday problem, with columns as days and defects as people. For $D$ days the mean number of people at the first shared birthday is about $\sqrt{\pi D/2}$, so I put $D=N$. For $N=10^6$ that gives about 1253 defects. I have been told that the mean should instead approach $\sqrt{\pi N}$, which is about 1772. Where does my factor of $\sqrt2$ go wrong? Is there an exact survival probability after $k$ defects, and how does one get the mean from it without guessing? I would also like to know how far such a number can be trusted for a real thin oxide.

**Answer**

Your analogy works, but the number of "days" is $2N$. A column that already holds a defect has only one free cell left, so the next defect is half as likely to land there as in an empty column. Your count treats all columns alike.

**Conventions**

Each new defect is equally likely to occupy any cell that is still free, so no cell is filled twice. Let $K$ be the number of defects at the first breakdown, including the fatal one, and let $S(k)=P(K>k)$ be the probability that the oxide survives $k$ defects. The model counts defects. It says nothing about time until a law for their creation is added.

**Exact survival probability**

After $k$ defects, all $\binom{2N}{k}$ sets of filled cells are equally likely. A set is safe if its defects lie in $k$ different columns. There are $\binom Nk$ ways to choose those columns and two choices of cell in each, so

$$S(k)=\frac{2^k\binom Nk}{\binom{2N}{k}},\qquad 0\le k\le N .$$

For $k>N$ two defects must share a column, and $S(k)=0$.

The sequential view shows the link with birthdays. Suppose $j$ defects have arrived safely. They occupy $j$ columns, each with one free cell left. Of the $2N-j$ free cells, $j$ are therefore fatal, and

$$S(k)=\prod_{j=0}^{k-1}\left(1-\frac{j}{2N-j}\right)=\prod_{j=0}^{k-1}\frac{2N-2j}{2N-j}.$$

The numerators multiply to $2^kN!/(N-k)!$ and the denominators to $(2N)!/(2N-k)!$. Their ratio is the counting formula again.

In a birthday problem with $D$ days the corresponding chance is $j/D$. Here it is close to $j/(2N)$ while $j\ll N$, hence $D=2N$ and $\sqrt{\pi D/2}=\sqrt{\pi N}$. Your choice $D=N$ nearly doubles the risk at each step, because it also counts a second hit on the already defective cell as a breakdown.

**From survival to the mean**

The integer $K$ equals the number of values $k=0,1,2,\dots$ with $k<K$. Taking the average gives

$$M\equiv E[K]=\sum_{k=0}^{N}S(k).$$

To sum this, we write the inverse binomial coefficient as an integral. Let $n=2N$ and

$$B_k=\int_0^1t^k(1-t)^{n-k}\,dt .$$

For $1\le k\le n$, integration by parts gives $B_k=\frac{k}{n-k+1}B_{k-1}$, since the boundary terms vanish. With $B_0=1/(n+1)$, repeated use gives $B_k=1/[(n+1)\binom nk]$. Thus

$$M=(2N+1)\int_0^1\sum_{k=0}^N\binom Nk(2t)^k(1-t)^{2N-k}\,dt .$$

Take $(1-t)^N$ out of the sum. By the binomial theorem, what remains is $(1-t+2t)^N=(1+t)^N$, so

$$M=(2N+1)\,I_N,\qquad I_N=\int_0^1(1-t^2)^N\,dt .$$

The integrand has a direct meaning. If every cell is defective independently with probability $t$, a column is broken with probability $t^2$, and all $N$ columns survive with probability $(1-t^2)^N$.

A second integration by parts evaluates $I_N$. For $N\ge1$ the boundary term is again zero, and $t^2=1-(1-t^2)$, so

$$I_N=2N\int_0^1t^2(1-t^2)^{N-1}dt=2N(I_{N-1}-I_N).$$

Therefore $I_N=\frac{2N}{2N+1}I_{N-1}$. Write $M_N$ for the mean with $N$ columns. Since $I_{N-1}=M_{N-1}/(2N-1)$,

$$M_N=2N\,I_{N-1}=\frac{2N}{2N-1}M_{N-1},\qquad M_0=I_0=1 .$$

Multiplying these ratios, and multiplying the numerator and denominator of each by $2m$, yields

$$M_N=\prod_{m=1}^N\frac{(2m)^2}{2m(2m-1)}=\frac{4^N(N!)^2}{(2N)!}=\frac{4^N}{\binom{2N}{N}} .$$

For one column this is 2, as it must be. For $N=4$ the survival probabilities from $k=0$ are $1,1,6/7,4/7,8/35$, then zero. Their sum is $128/35\approx3.657$, which equals $4^4/\binom84=256/70$. Counting every order in which the eight cells can fill gives the same mean.

**The limit $\sqrt{\pi N}$**

Substitute $t=s/\sqrt N$ in the integral:

$$\frac{M_N}{\sqrt N}=\frac{2N+1}{N}\int_0^{\sqrt N}\left(1-\frac{s^2}{N}\right)^Nds .$$

At fixed $s$ the integrand tends to $e^{-s^2}$. Because $\ln(1-x)\le-x$, it also never exceeds $e^{-s^2}$, which is integrable. Dominated convergence then lets us take the limit inside the integral:

$$\frac{M_N}{\sqrt N}\to2\int_0^\infty e^{-s^2}ds=\sqrt\pi .$$

The error can be bounded too. From $M_{N+1}/M_N=(2N+2)/(2N+1)$, the quantity $M_N^2/(N+\frac14)$ changes from $N$ to $N+1$ by the factor

$$\frac{(2N+2)^2(4N+1)}{(2N+1)^2(4N+5)}=\frac{16N^3+36N^2+24N+4}{16N^3+36N^2+24N+5}<1,$$

while $M_N^2/(N+\frac12)$ changes by

$$\frac{(2N+2)^2}{(2N+1)(2N+3)}=\frac{4N^2+8N+4}{4N^2+8N+3}>1 .$$

The first quantity decreases and the second increases. Both tend to $\pi$, so

$$\pi\left(N+\tfrac14\right)<M_N^2<\pi\left(N+\tfrac12\right).$$

Hence $M_N$ exceeds $\sqrt{\pi N}$ by a relative amount smaller than $1/(4N)$. At $N=10$ the ratio of the two is 1.0126, and at $N=100$ it is 1.0013.

**The spread is large**

The mean alone would suggest a sharper threshold than the model has. Since $K^2=\sum_{k<K}(2k+1)$, we have $E[K^2]=2A+M$ with $A=\sum_k kS(k)$. The product formula gives

$$(2N-k)S(k+1)=(2N-2k)S(k).$$

Sum both sides over $k=0,\dots,N$. On the left set $m=k+1$, which turns the factor into $2N+1-m$. As $\sum_{m\ge1}S(m)=M-1$, the result is

$$(2N+1)(M-1)-A=2NM-2A .$$

Solving for $A$ gives $A=2N+1-M$, and therefore

$$E[K^2]=4N+2-M,\qquad \operatorname{Var}K=4N+2-M-M^2 .$$

For large $N$ the variance is $(4-\pi)N$ to leading order. The standard deviation divided by the mean tends to $\sqrt{(4-\pi)/\pi}\approx0.52$. A larger oxide does not reduce this relative spread, because for large $N$ the survival probability depends on $k$ only through $k/\sqrt N$, as the limit below shows.

The whole distribution also has a simple limit. Each factor of $S$ is $(1-j/N)/(1-j/2N)$, whose logarithm is $-j/(2N)-3j^2/(8N^2)+\dots$. Summing over $j<k$, with $\sum j=k(k-1)/2$ and $\sum j^2\approx k^3/3$, gives

$$\ln S(k)=-\frac{k^2}{4N}+\frac{k}{4N}-\frac{k^3}{8N^2}+\dots$$

When $k$ is of order $\sqrt N$, the two corrections shown are of order $1/\sqrt N$ and the omitted terms are of order $1/N$. In this regime $S(k)\to e^{-k^2/4N}$, a Weibull law with slope 2 in the defect count. The slope equals the number of cells in a column. Setting $S=1/2$ gives the median $2\sqrt{N\ln2}$.

**Numbers for a thin SiO₂ gate oxide**

Take a thickness of 2 nm, a cell edge of 1 nm and an area of 1 µm². These are rough typical values; the cell edge is an effective length of the percolation model, not a bond length. The area is $10^6$ nm², so $N=10^6$, and

$$M\approx\sqrt{\pi\times10^6}\approx1772\ \text{defects}.$$

The standard deviation is about 926 and the median is 1665. The exact birthday mean is 1254 with your choice of $N$ days (the leading formula gives 1253) and 1773 with $2N$ days. The oxide's mean is slightly below the latter because $j/(2N-j)$ exceeds $j/(2N)$ for every $j>0$.

At $k=1000$ the exact survival probability is 0.7789 and the Weibull limit gives 0.7788. At $k=2000$ the values are 0.3677 and 0.3679. The sign of the difference changes because the two corrections in $\ln S$ cancel at $k=\sqrt{2N}\approx1414$.

The mean areal density at breakdown is $1772/(10^{-8}\ \text{cm}^2)=1.77\times10^{11}$ cm⁻². Dividing by $2\times10^{-7}$ cm gives a volume density of $8.9\times10^{17}$ cm⁻³. The filled fraction is $1772/(2\times10^6)$, or about 0.09% of the cells. Breakdown thus comes long before the oxide is full of defects, since one unlucky pair suffices.

With cell edge and thickness held fixed, $N$ is proportional to area, so the mean count grows as its square root and the mean critical density falls as its inverse square root. At 100 µm² the count is 17,725 and the density $1.77\times10^{10}$ cm⁻².

**How far to trust this for a real oxide**

Some changes to the model alter only the prefactor of $\sqrt N$, as the first and last below do. The other two also change how the mean grows with $N$. The following changes are made one at a time, with $N=10^6$ columns in each case.

*Contact between defects.* If defects connect only through shared faces, the column rule is exact for two layers: any path across must step from one layer to the other, and that step fills both cells of a column. If edges and corners also connect, a defect has nine fatal partners in the opposite layer. While defects are sparse, the next one is fatal with probability close to $9j/(2N)$, so $S\approx e^{-9k^2/4N}$ and the leading mean is $\sqrt{\pi N/9}\approx591$. A simulation of 2000 random fillings of a $1000\times1000$ array, with its edges joined, gave $589\pm7$. The contact rule alone changes the answer by a factor of three.

*Thickness variations.* Let $m$ of the $N$ columns be one cell thick, so that a single defect there is fatal. After $j$ safe defects there are $2N-m-j$ free cells, of which $j+m$ are fatal. With $m=1000$, one column in a thousand, the mean drops to 1091, or 38% below the uniform oxide. Even the first defect can now be fatal. Every defect is fatal with probability at least $m/(2N)$, so at a fixed fraction $m/N$ the mean stays below $2N/m$ however large the area, and the $\sqrt N$ law fails.

*One more layer.* For columns of three cells, the same Beta-integral argument gives $M=(3N+1)\int_0^1(1-t^3)^Ndt$, if only straight columns count as paths. The result is about 26,800 defects, 15 times the two-cell value. Substituting $t=s/N^{1/3}$ shows that this mean grows as $N^{2/3}$ for large $N$, not as $\sqrt N$. A real thickness is not a whole number of model cells, so rounding it to two is a serious approximation. The cell edge is itself uncertain, and at fixed thickness and area it changes both the number of layers and $N$. For 2 nm and 1 µm², an edge of 2 nm makes the first defect fatal, an edge of 2/3 nm gives a mean of about 46,000, and an edge of 0.5 nm about 324,000, again with straight columns only.

*Uniform placement.* Suppose each defect carries one elementary charge of the same sign. With a relative permittivity of 3.9, the sheet density above gives a mean field of at most $en/\varepsilon$, about 0.08 MV/cm. A stress of 2 V across 2 nm gives 10 MV/cm, a field above that of normal use, so the average disturbance is below 1%. One cell away from a charge, however, the bulk Coulomb estimate is 3.7 MV/cm, which is not small. This could favour or hinder a defect in the partner cell, depending on the sign of the charge and the layer. As a what-if, not a prediction, make each partner cell five times likelier than another free cell. The fatal chance becomes about $5j/(2N)$, and the mean falls to 794.

Real thin oxides need not satisfy any of these idealizations, so 1772 is a property of the model rather than a prediction. Among the four changes tried at fixed $N$, the extra layer and the contact rule move it most, the former by more than a factor of ten. The choice of cell edge can move it further still. The count also marks only the first connected path, which need not be the moment when a circuit fails.

Temperature, voltage and tunnelling current control how fast defects appear. Within the model they do not alter the distribution of $K$, provided placement stays uniform and the cell size and contact rule do not depend on them. For a real oxide that is an assumption, not something shown here. If the count follows $k\propto t^\alpha$, with $t$ now the stress time, substitution into $e^{-k^2/4N}$ gives a Weibull slope of $2\alpha$ in time. A slope measured in time should therefore not be compared directly with the 2 derived here. The remaining values are in the numerical output below.

## Values computed for the example and the checks

```
Small oxides: N, exact mean count, sqrt(pi N), ratio
     1    2.00000    1.77245   1.12838
     4    3.65714    3.54491   1.03166
    10    5.67546    5.60499   1.01257
   100   17.74671   17.72454   1.00125
N=4 mean as a fraction, all orders counted: 128/35
N=4 survival S(0)..S(5): 1, 1, 6/7, 4/7, 8/35, 0
Cell edge 1.0 nm, thickness 2.0 nm, area 1.0 um^2
Number of columns N = 1000000
Mean breakdown count = 1772.4541 defects
sqrt(pi N) = 1772.4539 defects
Standard deviation = 925.5 defects
Median count = 1665 defects
2 sqrt(N ln 2) = 1665.1 defects
Defects k, exact S(k), exp(-k^2/4N)
    500 0.93952 0.93941
   1000 0.77890 0.77880
   2000 0.36770 0.36788
   3000 0.10512 0.10540
Largest gap between the two laws = 2.89e-04
Weibull slope in count, k=500 to 2000 = 2.0016
Mean fraction of cells filled = 8.862e-04
Mean critical areal density = 1.772e+11 cm^-2
Mean critical volume density = 8.862e+17 cm^-3
Area (um^2), N, mean count, mean areal density (cm^-2)
    0.01      10000     177.25 1.772e+12
    1.00    1000000    1772.45 1.772e+11
  100.00  100000000   17724.54 1.772e+10
Birthday mean with 2N days = 1773.12
Birthday mean with N days = 1253.98
Simulation, N=10000: 178.0 +- 1.7, exact 177.2
Neglected effects, example oxide:
  nine partners, simulated mean = 589 +- 7
  nine partners, sqrt(pi N/9) = 590.8
  1000 one-cell columns: mean = 1090.9
  three-cell columns: mean = 26789
  three-cell mean / two-cell mean = 15.11
  relative permittivity 3.9, stress voltage 2.0 V
  stress field = 10.0 MV/cm
  mean field of charged defects = 0.082 MV/cm
  field one cell from a charged defect = 3.69 MV/cm
  partner cell 5 times likelier: mean = 793.7
```
